# Why Volume Recombination Raises the Required Electron Temperature: a program that tests the result

```python
"""
Result under test: for single-step ionization the steady balance
    nu_iz(T) = nu_wall(T) + alpha(T)*n
requires an electron temperature T that rises with plasma density n
if s > 1/2 - f (the steepness condition):
    d ln T / d ln n = f/(s - 1/2 + f),
with f = alpha*n/nu_iz and s = d ln K_iz/d ln T.
This form assumes nu_wall ~ T**(1/2) and alpha ~ T**(-1/2).
K_iz is the ionization rate coefficient, I the ionization energy.
Energies and T are in eV, lengths in cm, times in s.
The nitrogen collision parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, j0, jn_zeros

I = 15.6                 # ionization energy, eV
SLOPE = 7e-18            # near-threshold cross-section slope, cm2/eV
ALPHA1 = 4e-8            # recombination coefficient at 1 eV, cm3/s
SIGMA_ION = 1e-14        # ion-neutral cross section, cm2
RADIUS, LENGTH = 15.0, 10.0
PRESSURE_MTORR, T_GAS = 20.0, 600.0
PRESSURE = PRESSURE_MTORR * 1e-3 * const.torr
MASS_ION = 28 * const.atomic_mass
NG = PRESSURE / (const.k * T_GAS) * 1e-6


def speed(energy):
    return 100 * np.sqrt(2 * energy * const.e / const.m_e)


def maxwell(energy, T):
    return 2 / np.sqrt(np.pi) * T**-1.5 * np.sqrt(energy) * np.exp(-energy / T)


def druyvesteyn(energy, T):
    # Same mean energy, 3T/2, as the Maxwell distribution.
    b = gamma(1.25) / (gamma(0.75) * 1.5 * T)
    norm = 2 * b**1.5 / gamma(0.75)
    return norm * np.sqrt(energy) * np.exp(-(b * energy)**2)


def averaged_rate(sigma, T, threshold, distribution=maxwell):
    def integrand(y):
        energy = threshold + T * y
        return T * sigma(energy) * speed(energy) * distribution(energy, T)
    return quad(integrand, 0, 60, epsabs=0, epsrel=1e-10, limit=300)[0]


def sigma_linear(energy):
    return SLOPE * (energy - I)


def sigma_saturating(energy):
    x = energy - I
    return SLOPE * x / (1 + x / 85.0)**2


def linear_rate(T, threshold=I):
    mean_speed = 100 * np.sqrt(8 * T * const.e / (np.pi * const.m_e))
    return SLOPE * mean_speed * (threshold + 2 * T) * np.exp(-threshold / T)


def saturating_rate(T):
    return averaged_rate(sigma_saturating, T, I)


def druyvesteyn_rate(T):
    return averaged_rate(sigma_linear, T, I, druyvesteyn)


def edge_factors(ng):
    path = 1 / (ng * SIGMA_ION)
    axial = 0.86 / np.sqrt(3 + LENGTH / (2 * path))
    radial = 0.80 / np.sqrt(4 + RADIUS / path)
    return axial, radial


def wall_frequency(T, ng=NG):
    axial, radial = edge_factors(ng)
    bohm_speed = 100 * np.sqrt(const.e * T / MASS_ION)
    return bohm_speed * (2 * axial / LENGTH + 2 * radial / RADIUS)


def alpha(T, alpha1=ALPHA1):
    return alpha1 / np.sqrt(T)


def required_T(n, ng=NG, alpha1=ALPHA1, rate=linear_rate):
    def excess(T):
        return ng * rate(T) - wall_frequency(T, ng) - alpha(T, alpha1) * n
    return brentq(excess, 0.8, 20, xtol=1e-12, rtol=1e-12)


# Maxwell average of the linear cross section against its closed form.
for T in (1.0, 3.0, 8.0):
    numeric = averaged_rate(sigma_linear, T, I)
    assert abs(numeric / linear_rate(T) - 1) < 1e-7

# Temperature slope of a rate against the mean energy of ionizing electrons.
for T in (2.0, 5.0, 20.0):
    step = 1e-3
    slope_fd = np.log(saturating_rate(T * np.exp(step))
                      / saturating_rate(T * np.exp(-step))) / (2 * step)
    energy_mean = averaged_rate(lambda e: e * sigma_saturating(e), T, I) \
        / saturating_rate(T)
    assert abs(slope_fd - (energy_mean / T - 1.5)) < 1e-4
    assert slope_fd > I / T - 1.5

# A recombination cross section proportional to 1/E gives T**(-1/2).
rec_1 = averaged_rate(lambda e: 1 / e, 1.0, 0.0)
rec_3 = averaged_rate(lambda e: 1 / e, 3.0, 0.0)
assert abs(rec_3 / rec_1 - alpha(3.0) / alpha(1.0)) < 1e-7


def slope_linear(T):
    return 0.5 + I / T + 2 * T / (I + 2 * T)


def sensitivity(n, T):
    f = alpha(T) * n / (NG * linear_rate(T))
    return f / (slope_linear(T) - 0.5 + f)


densities = [1e10, 1e11, 3e11, 1e12]
T0 = required_T(0.0)
temperatures = [required_T(n) for n in densities]
bounds = []
for n, T in zip(densities, temperatures):
    step = 1e-3
    numeric = np.log(required_T(n * np.exp(step))
                     / required_T(n * np.exp(-step))) / (2 * step)
    assert abs(numeric - sensitivity(n, T)) < 1e-6
    r = alpha(T0) * n / wall_frequency(T0)
    denominator = 1 - T0 / I * np.log1p(r)
    assert denominator > 0
    bounds.append(T0 / denominator)
    assert T0 < T < bounds[-1]
assert np.all(np.diff(temperatures) > 0)

# The steepness condition matters: in a formal test at 1000 eV, with the gas
# density held fixed even though n exceeds it, the trend reverses.
T_high = 1000.0
wall_scale = 0.9 * NG * saturating_rate(T_high) / np.sqrt(T_high)


def density_high(T):
    return (NG * saturating_rate(T) - wall_scale * np.sqrt(T)) / alpha(T)


assert density_high(1010.0) < density_high(990.0)

# Power-step experiment with particle and electron-energy equations.
ENERGY_COST = 100.0      # model energy lost per ionization, eV
POWER_FACTOR = 10.0


def power_step(alpha1):
    n_start = 1e11
    T_start = required_T(n_start, alpha1=alpha1)
    power = POWER_FACTOR * ENERGY_COST * n_start * NG * linear_rate(T_start)

    def motion(time, state):
        n, T = n_start * np.exp(state[0]), state[1]
        ionization = NG * linear_rate(T)
        growth = ionization - wall_frequency(T) - alpha(T, alpha1) * n
        heating = (power / n - ENERGY_COST * ionization) / 1.5 - T * growth
        return [growth, heating]

    result = solve_ivp(motion, (0, 0.02), [0.0, T_start], method="LSODA",
                       rtol=1e-9, atol=1e-10)
    assert result.success
    return T_start, n_start * np.exp(result.y[0, -1]), result.y[1, -1]


T_start, n_end, T_end = power_step(ALPHA1)
T_start_free, n_end_free, T_end_free = power_step(0.0)
assert T_end > T_start
assert abs(T_end - required_T(n_end)) < 1e-5
assert abs(T_end_free - T_start_free) < 1e-5
assert abs(n_end_free / 1e11 - POWER_FACTOR) < 1e-4

# Rough stepwise channel through one metastable level of nitrogen.
E_META, WEIGHT_RATIO, SIGMA_NEUTRAL = 6.2, 3.0, 4e-15
gas_speed = 100 * np.sqrt(8 * const.k * T_GAS / (np.pi * MASS_ION))
diffusion = gas_speed / (3 * NG * SIGMA_NEUTRAL)
j_root = jn_zeros(0, 1)[0]
inverse_length2 = (np.pi / LENGTH)**2 + (j_root / RADIUS)**2
area_per_volume = 2 / LENGTH + 2 / RADIUS
meta_wall = 1 / (1 / (diffusion * inverse_length2)
                 + 2 / (gas_speed * area_per_volume))


def metastable_ratio(n, T):
    excitation = linear_rate(T, E_META)
    deexcitation = excitation * np.exp(E_META / T) / WEIGHT_RATIO
    ionization = linear_rate(T, I - E_META)
    return n * excitation / (meta_wall + n * (deexcitation + ionization))


def stepwise_T(n, alpha1=ALPHA1):
    def excess(T):
        q = metastable_ratio(n, T)
        rate = (linear_rate(T) + q * linear_rate(T, I - E_META)) / (1 + q)
        return NG * rate - wall_frequency(T) - alpha(T, alpha1) * n
    return brentq(excess, 0.8, 20)


# Other neglected effects at the highest density.
n_top, T_top = densities[-1], temperatures[-1]
T_atomic = required_T(n_top, alpha1=ALPHA1 / 2)
T_sat0 = required_T(0.0, rate=saturating_rate)
T_sat = required_T(n_top, rate=saturating_rate)
mean_druy = quad(lambda e: e * druyvesteyn(e, 3.0), 0, 100)[0]
assert abs(mean_druy - 4.5) < 1e-6
T_druy0 = required_T(0.0, rate=druyvesteyn_rate)
T_druy = required_T(n_top, rate=druyvesteyn_rate)
T_HOT_GAS = 800.0
T_hot = required_T(n_top, ng=NG * T_GAS / T_HOT_GAS)
pressure_ratio = n_top * 1e6 * T_top * const.e / PRESSURE
T_depleted = required_T(n_top, ng=NG * (1 - pressure_ratio))
axial_mean = quad(lambda x: np.cos(np.pi * x / 2), 0, 1)[0]
axial_square = quad(lambda x: np.cos(np.pi * x / 2)**2, 0, 1)[0]
radial_mean = quad(lambda x: 2 * x * j0(j_root * x), 0, 1)[0]
radial_square = quad(lambda x: 2 * x * j0(j_root * x)**2, 0, 1)[0]
profile = axial_square / axial_mean**2 * radial_square / radial_mean**2
T_profile = required_T(n_top, alpha1=ALPHA1 * profile)
three_body = 8.75e-27 * T_top**-4.5 * n_top
axial, radial = edge_factors(NG)

print(f"Radius, length: {RADIUS:.0f}, {LENGTH:.0f} cm")
print(f"Pressure: {PRESSURE_MTORR:.0f} mTorr; gas: {T_GAS:.0f} K")
print(f"Gas density: {NG:.3e} cm^-3")
print(f"Ionization energy: {I:.1f} eV; slope: {SLOPE:.1e} cm2/eV")
print(f"Recombination coefficient at 1 eV: {ALPHA1:.1e} cm3/s")
print(f"Ion-neutral cross section: {SIGMA_ION:.1e} cm2")
print(f"Ion mean free path: {1 / (NG * SIGMA_ION):.3f} cm")
print(f"Edge factors axial, radial: {axial:.3f}, {radial:.3f}")
print(f"T without recombination: {T0:.3f} eV")
print(f"Wall frequency at that T: {wall_frequency(T0):.3e} s^-1")
for n, T, bound in zip(densities, temperatures, bounds):
    nu_iz = NG * linear_rate(T)
    print(f"n={n:.0e} cm^-3: T={T:.3f} eV, upper bound={bound:.3f} eV")
    print(f"  nu_iz={nu_iz:.3e}, nu_wall={wall_frequency(T):.3e} s^-1")
    print(f"  alpha*n={alpha(T) * n:.3e} s^-1, f={alpha(T) * n / nu_iz:.3f}")
    print(f"  s={slope_linear(T):.3f}, dlnT/dlnn={sensitivity(n, T):.4f}")
print(f"Power step factor: {POWER_FACTOR:.0f}; cost: {ENERGY_COST:.0f} eV")
print(f"  with recombination: T {T_start:.3f} -> {T_end:.3f} eV")
print(f"  density 1e11 -> {n_end:.3e} cm^-3")
print(f"  without recombination: T {T_start_free:.3f} -> {T_end_free:.3f} eV")
print(f"  density 1e11 -> {n_end_free:.3e} cm^-3")
print(f"Metastable energy: {E_META:.1f} eV; wall loss: {meta_wall:.2e} s^-1")
for n in densities:
    print(f"Stepwise, n={n:.0e} cm^-3: T={stepwise_T(n):.3f} eV; "
          f"alpha=0: {stepwise_T(n, 0.0):.3f} eV")
q_top = metastable_ratio(n_top, stepwise_T(n_top))
print(f"Metastable/ground ratio at 1e12 cm^-3: {q_top:.3f}")
print("Other effects at n=1e12 cm^-3:")
print(f"  half the ions atomic, changing recombination alone: T={T_atomic:.3f} eV")
print(f"  saturating cross section: T {T_sat0:.3f} -> {T_sat:.3f} eV (n=0 -> 1e12)")
print(f"  Druyvesteyn: T {T_druy0:.3f} -> {T_druy:.3f} eV (n=0 -> 1e12)")
print(f"  gas heated to {T_HOT_GAS:.0f} K: T={T_hot:.3f} eV")
print(f"  electron/gas pressure ratio: {pressure_ratio:.3f}")
print(f"  neutral depletion by that fraction: T={T_depleted:.3f} eV")
print(f"  diffusion profile factor, on recombination alone: {profile:.3f}; T={T_profile:.3f} eV")
print(f"  three-body/dissociative rate: {three_body / alpha(T_top):.1e}")
print("finished without a failed check")
```

Printed output:

```
Radius, length: 15, 10 cm
Pressure: 20 mTorr; gas: 600 K
Gas density: 3.219e+14 cm^-3
Ionization energy: 15.6 eV; slope: 7.0e-18 cm2/eV
Recombination coefficient at 1 eV: 4.0e-08 cm3/s
Ion-neutral cross section: 1.0e-14 cm2
Ion mean free path: 0.311 cm
Edge factors axial, radial: 0.197, 0.111
T without recombination: 2.711 eV
Wall frequency at that T: 1.654e+04 s^-1
n=1e+10 cm^-3: T=2.718 eV, upper bound=2.718 eV
  nu_iz=1.680e+04, nu_wall=1.656e+04 s^-1
  alpha*n=2.426e+02 s^-1, f=0.014
  s=6.499, dlnT/dlnn=0.0024
n=1e+11 cm^-3: T=2.773 eV, upper bound=2.777 eV
  nu_iz=1.913e+04, nu_wall=1.673e+04 s^-1
  alpha*n=2.402e+03 s^-1, f=0.126
  s=6.388, dlnT/dlnn=0.0209
n=3e+11 cm^-3: T=2.877 eV, upper bound=2.895 eV
  nu_iz=2.411e+04, nu_wall=1.704e+04 s^-1
  alpha*n=7.075e+03 s^-1, f=0.293
  s=6.192, dlnT/dlnn=0.0490
n=1e+12 cm^-3: T=3.136 eV, upper bound=3.216 eV
  nu_iz=4.038e+04, nu_wall=1.779e+04 s^-1
  alpha*n=2.259e+04 s^-1, f=0.559
  s=5.761, dlnT/dlnn=0.0961
Power step factor: 10; cost: 100 eV
  with recombination: T 2.773 -> 3.005 eV
  density 1e11 -> 6.083e+11 cm^-3
  without recombination: T 2.711 -> 2.711 eV
  density 1e11 -> 1.000e+12 cm^-3
Metastable energy: 6.2 eV; wall loss: 1.82e+03 s^-1
Stepwise, n=1e+10 cm^-3: T=2.705 eV; alpha=0: 2.698 eV
Stepwise, n=1e+11 cm^-3: T=2.677 eV; alpha=0: 2.618 eV
Stepwise, n=3e+11 cm^-3: T=2.687 eV; alpha=0: 2.533 eV
Stepwise, n=1e+12 cm^-3: T=2.830 eV; alpha=0: 2.443 eV
Metastable/ground ratio at 1e12 cm^-3: 0.195
Other effects at n=1e12 cm^-3:
  half the ions atomic, changing recombination alone: T=2.963 eV
  saturating cross section: T 2.774 -> 3.224 eV (n=0 -> 1e12)
  Druyvesteyn: T 4.145 -> 4.480 eV (n=0 -> 1e12)
  gas heated to 800 K: T=3.333 eV
  electron/gas pressure ratio: 0.188
  neutral depletion by that fraction: T=3.276 eV
  diffusion profile factor, on recombination alone: 1.784; T=3.339 eV
  three-body/dissociative rate: 2.3e-09
finished without a failed check
```
